# Load line, output power and efficiency of a microwave FET stage

A field-effect transistor in a power stage has a bounded drain current and a bounded drain voltage. From these bounds, the supply voltage, the class of operation and the power gain follow the best load resistance, the output power, the drain efficiency and the power-added efficiency. At each **Predict** prompt, cover the lines below it and write down your answer before reading on.

## Premises and conventions

The phase is $\theta=\omega t$. Amplitudes are peak values, and drain current counts as positive when it flows into the drain.

1. **Device.** The gate sets the drain current $i$ independently of the drain-source voltage $v$, as long as
$$0\le i\le I_{\max},\qquad V_k\le v\le V_{br}.$$
Here $V_k$ is the knee voltage and $V_{br}$ the breakdown voltage. Reactances at the drain are counted as part of the load network.
2. **Supply.** A voltage $V_{DD}$, with $V_k<V_{DD}<V_{br}$, feeds the drain through a lossless choke that carries direct current and blocks alternating current.
3. **Load network.** It is lossless, blocks direct current, presents a resistance $R$ at $\omega$, and is a short circuit at $2\omega, 3\omega,\dots$
4. **Class A.** The current is a full sinusoid about a bias value, $i=I_0+I_1\cos\theta$.
5. **Tuned class B.** The current is a half sinusoid: $i=I_p\cos\theta$ while $\cos\theta>0$, and $i=0$ otherwise.

## Step 1: find the drain voltage

Both currents are even in $\theta$, so each has a Fourier series
$$i=I_0+I_1\cos\theta+I_2\cos2\theta+\dots$$

**Predict.** Which terms of this series produce a voltage across the load network, and with which sign do they enter $v$?

The direct current flows through the choke, whose average voltage is zero in the periodic steady state. The average of $v$ is therefore $V_{DD}$. The harmonics from $2\omega$ upward meet a short circuit and produce no voltage. The fundamental is drawn out of the network through $R$, so it lowers $v$ when $i$ rises:
$$v=V_{DD}-V_1\cos\theta,\qquad V_1=RI_1 .$$

The voltage is a sinusoid in both classes, although the class B current is not.

## Step 2: bound the voltage amplitude

The lowest voltage is $V_{DD}-V_1$ and the highest is $V_{DD}+V_1$. The device limits require
$$V_{DD}-V_1\ge V_k,\qquad V_{DD}+V_1\le V_{br},$$
and hence
$$V_1\le V_m=\min(V_{DD}-V_k,\;V_{br}-V_{DD}).$$

**Predict.** If you may choose the supply freely, where does $V_m$ peak?

The first argument rises with $V_{DD}$ and the second falls, so their minimum peaks where they are equal:
$$V_{DD}=\frac{V_{br}+V_k}{2},\qquad V_m=\frac{V_{br}-V_k}{2}.$$

For any supply at or below this midpoint, the knee sets the limit and $V_m=V_{DD}-V_k$.

## Step 3: bound the fundamental current

**Class A.** The condition $0\le I_0\pm I_1\le I_{\max}$ gives $I_1\le\min(I_0,\,I_{\max}-I_0)$. This bound is largest at $I_0=I_{\max}/2$, where it allows
$$I_1=\frac{I_{\max}}2 .$$

**Class B.** The pulse may reach $I_p=I_{\max}$.

**Predict.** The class B pulse is absent for half of the cycle. Is its fundamental amplitude smaller than that of class A?

Project the pulse onto a constant and onto $\cos\theta$:
$$I_0=\frac1{2\pi}\int_{-\pi/2}^{\pi/2}I_p\cos\theta\,d\theta=\frac{I_p}{\pi},$$
$$I_1=\frac1{\pi}\int_{-\pi/2}^{\pi/2}I_p\cos^2\theta\,d\theta=\frac{I_p}{2}.$$

At $I_p=I_{\max}$ the fundamental is again $I_{\max}/2$. The two classes have equal fundamental currents but different direct currents, $I_{\max}/2$ and $I_{\max}/\pi$.

## Step 4: choose the load resistance

The average power delivered to $R$ is
$$P=\frac1{2\pi}\int_0^{2\pi}\frac{(V_1\cos\theta)^2}{R}\,d\theta=\frac{V_1^2}{2R}=\frac{V_1I_1}{2}.$$

**Predict.** $V_1$ and $I_1$ each have an upper bound. Which $R$ lets both reach their bounds together?

Since $V_1\le V_m$ and $I_1\le I_{\max}/2$, the power obeys
$$P\le\frac12V_m\frac{I_{\max}}2=\frac{V_mI_{\max}}4 .$$
Equality requires both amplitudes to sit at their bounds, and their ratio fixes the resistance:
$$R_{opt}=\frac{V_m}{I_{\max}/2}=\frac{2V_m}{I_{\max}} .$$

A smaller $R$ leaves voltage swing unused, with $P\le I_{\max}^2R/8$. A larger $R$ forces the current amplitude down, with $P\le V_m^2/(2R)$. These two bounds cross at $R_{opt}$.

Now insert the two forms of $V_m$.

**Supply at the midpoint between knee and breakdown:**
$$\boxed{R_{opt}=\frac{V_{br}-V_k}{I_{\max}},\qquad P=\frac{I_{\max}(V_{br}-V_k)}8}$$

**Supply at or below the midpoint:**
$$\boxed{R_{opt}=\frac{2(V_{DD}-V_k)}{I_{\max}},\qquad P=\frac{I_{\max}(V_{DD}-V_k)}4}$$

The second pair reduces to the first at the midpoint. Both pairs hold for class A and for tuned class B.

## Step 5: draw the load line

Eliminate $\cos\theta$ between current and voltage.

In class A at full current, $\cos\theta=(V_{DD}-v)/V_1$ and $I_1/V_1=1/R$, so
$$i=\frac{I_{\max}}2+\frac{V_{DD}-v}{R}.$$
This is a straight line of slope $-1/R$.

**Predict.** Is the conducting part of the class B path equally steep?

In class B, $V_1=RI_p/2$. While the device conducts,
$$i=I_p\cos\theta=I_p\,\frac{V_{DD}-v}{V_1}=\frac{2(V_{DD}-v)}{R}.$$
The slope is $-2/R$, twice as steep. The path runs from the current peak down to $(V_{DD},0)$ and then along the voltage axis. With a knee-limited supply and $R=R_{opt}$, both paths start at $(V_k,I_{\max})$ and end at $(2V_{DD}-V_k,0)$.

The slope of the class B path is therefore not the reciprocal of the load resistance. The resistance is the ratio of fundamental amplitudes, $V_1/I_1$.

## Step 6: obtain the drain efficiency

The supply voltage is constant, so the supply delivers the average power $P_{dc}=V_{DD}I_0$. Drain efficiency is defined as $\eta=P/P_{dc}$.

**Predict.** $P$ is the same in both classes. By what factor do their efficiencies differ?

Take the supply at or below the midpoint, and both amplitudes at their bounds. Then
$$\eta_A=\frac{I_{\max}(V_{DD}-V_k)/4}{V_{DD}I_{\max}/2}=\frac12\left(1-\frac{V_k}{V_{DD}}\right),$$
$$\eta_B=\frac{I_{\max}(V_{DD}-V_k)/4}{V_{DD}I_{\max}/\pi}=\frac{\pi}{4}\left(1-\frac{V_k}{V_{DD}}\right).$$

The ratio is $\eta_B/\eta_A=\pi/2$, the inverse ratio of the direct currents. The common bracket is the fraction of the supply voltage that the swing can use.

## Step 7: charge for the input power

Let $P_{in}$ be the signal power accepted at the gate at full drive, and let $G=P/P_{in}$ be the power gain at that drive. Power-added efficiency counts the signal power added by the stage:
$$\mathrm{PAE}=\frac{P-P_{in}}{P_{dc}}=\frac{P}{P_{dc}}\left(1-\frac{P_{in}}P\right)=\eta\left(1-\frac1G\right).$$

Conservation of energy gives the heat produced in the stage:
$$P_{heat}=P_{dc}+P_{in}-P=P_{dc}(1-\mathrm{PAE}).$$

**Predict.** Suppose the same transistor is rebiased from class A to class B. Does it keep its gain?

This question needs a model of the gate. Let $i=g_m(v_{GS}-V_T)$ above the threshold $V_T$, up to $I_{\max}$, and $i=0$ below it. Let the gate present the same linear input conductance in both classes.

- In class A the gate is biased at mid-current, and full drive needs the amplitude $I_{\max}/(2g_m)$.
- In class B the gate is biased at $V_T$, and full drive needs the amplitude $I_{\max}/g_m$.

Twice the amplitude means four times the input power for the same output power, so
$$G_B=\frac{G_A}4 .$$

Class B gains in drain efficiency and loses in gain. The difference of the two power-added efficiencies is
$$\mathrm{PAE}_B-\mathrm{PAE}_A=\left(1-\frac{V_k}{V_{DD}}\right)\left[\frac\pi4-\frac12-\frac{\pi-\frac12}{G_A}\right].$$
The bracket is positive when
$$G_A>\frac{4\pi-2}{\pi-2}.$$

The threshold is a class A gain of 9.26, or 9.66 dB. Below it, class A has the higher power-added efficiency in this model, despite its lower drain efficiency.

## Step 8: a handset stage

A model GaAs FET in a handset stage runs from a supply of 3 V and has a knee voltage of 0.5 V. Three further parameters are assumed: a maximum current of 1.2 A, a breakdown voltage of 12 V and a class A power gain of 40. The gate model of Step 7 applies.

**Predict.** Should the load resistance be computed from the breakdown voltage or from the supply?

The midpoint between knee and breakdown is 6.25 V, which lies above the supply. The knee sets the limit, and the second boxed pair applies:

- voltage amplitude: $V_m=V_{DD}-V_k=$ 2.50 V
- highest drain voltage: $2V_{DD}-V_k=$ 5.50 V, below breakdown
- load resistance: $R_{opt}=2V_m/I_{\max}=$ 4.17 Ω
- output power: $P=I_{\max}V_m/4=$ 0.750 W

The remaining quantities depend on the class:

| Quantity | Class A | Tuned class B |
|---|---|---|
| Direct current $I_0$ | 0.600 A | 0.382 A |
| Supply power $P_{dc}$ | 1.80 W | 1.15 W |
| Drain efficiency $\eta$ | 41.7 % | 65.4 % |
| Power gain $G$ | 40 | 10.0 |
| Input power $P_{in}$ | 18.8 mW | 75.0 mW |
| PAE | 40.6 % | 58.9 % |
| Heat $P_{heat}$ | 1.07 W | 0.471 W |

The assumed class A gain lies above the threshold of Step 7, so class B has the higher power-added efficiency here.

With the supply raised to the midpoint, the same model device would deliver 1.73 W into 9.58 Ω. The output power at the handset supply is 43.5 % of this midpoint power.

## Check yourself

**Problem 1.** The gate drive amplitude is halved. The bias and $R=R_{opt}$ stay fixed. What happens to the output power and to the two drain efficiencies?

*Answer.* In the gate model, $I_1$ halves in both classes. Since $P=I_1^2R/2$, the output power falls to one quarter. The class A direct current stays at $I_{\max}/2$, so $\eta_A$ also falls to one quarter, here 10.4 %. The class B direct current is $I_p/\pi$ and halves with the drive, so $\eta_B$ falls to one half, here 32.7 %.

**Problem 2.** The harmonic short circuits are removed from the class B stage, and the network presents one resistance $R_u$ at $\omega$ and at every harmonic. The current pulse still reaches $I_{\max}$, and $R_u$ is chosen so that the lowest drain voltage equals $V_k$. How does the power at the fundamental compare with that of the tuned stage? Take the supply at or below the midpoint.

*Answer.* All alternating components now produce a voltage, so $v=V_{DD}-R_u(i-I_0)$. The minimum occurs at the current peak:
$$V_{DD}-R_uI_{\max}\left(1-\frac1\pi\right)=V_k .$$
The highest voltage is $V_{DD}+R_uI_{\max}/\pi=V_{DD}+(V_{DD}-V_k)/(\pi-1)$. This is below $2V_{DD}-V_k$, so the breakdown limit is respected. The fundamental current is still $I_{\max}/2$, so the fundamental power is proportional to the resistance:
$$\frac{P_u}{P}=\frac{R_u}{R_{opt}}=\frac{\pi}{2(\pi-1)} .$$
The ratio is 0.733. The supply power is unchanged, so the drain efficiency at the fundamental falls by the same factor.